# Relativistic 1s hyperfine enhancement for a point nucleus, derived twice: a program that tests the result

```python
"""Relativistic enhancement of the 1s hyperfine coupling, point dipole.

Result under test: F = A(Dirac)/A(nonrelativistic) = 1/(g(2g-1)),
g = sqrt(1-x^2), x = Z/c, valid for x < sqrt(3)/2, where F diverges.
Scaled atomic units: length 1/Z, energy Z^2, so that Z = 1 and c = 1/x.
P, Q: large and small radial functions, normalized by int(P^2+Q^2)dr = 1.
F = -c * int P Q / r^2 dr in these units.
Shell model: the nuclear charge sits on a sphere of radius R, the dipole
stays a point; its Dirac equation is solved numerically.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

c_au = 1.0 / const.physical_constants["fine-structure constant"][0]
x_crit = np.sqrt(3.0) / 2.0


def gamma_of(x):
    return np.sqrt(1.0 - x * x)


def formula(x):
    g = gamma_of(x)
    return 1.0 / (g * (2.0 * g - 1.0))


# ---- spin-angular factor by quadrature over the sphere ----
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
alpha = np.array([np.kron(pauli[0], s) for s in pauli])
p_val, q_val = 0.8, -0.3
angular = np.zeros((3, 2, 2), dtype=complex)
nodes, weights = np.polynomial.legendre.leggauss(6)
for u, w in zip(nodes, weights):
    for phi in 2.0 * np.pi * np.arange(8) / 8:
        s = np.sqrt(1.0 - u * u)
        n = np.array([s * np.cos(phi), s * np.sin(phi), u])
        sigma_n = np.einsum("i,ijk->jk", n, pauli)
        spinor = np.vstack([p_val * np.eye(2), -1j * q_val * sigma_n])
        spinor = spinor / np.sqrt(4.0 * np.pi)
        for i in range(3):
            j, k = (i + 1) % 3, (i + 2) % 3
            cross = n[j] * alpha[k] - n[k] * alpha[j]
            angular[i] += (w * 2.0 * np.pi / 8
                           * spinor.conj().T @ cross @ spinor)
assert np.allclose(angular, -4.0 / 3.0 * p_val * q_val * pauli, atol=1e-12)
angular_factor = (angular[2][0, 0] / (p_val * q_val)).real

# ---- closed 1s spinor inserted in the radial equations ----
# v = -Q/P parametrizes x = 2v/(1+v^2), so every expression is rational
r, v = sp.symbols("r v", positive=True)
g_s = (1 - v**2) / (1 + v**2)
c_s = (1 + v**2) / (2 * v)
e_s = c_s**2 * (g_s - 1)
log_slope = sp.diff(g_s * sp.log(r) - r, r)
res_1 = c_s * (log_slope - 1 / r) - (e_s + 1 / r + 2 * c_s**2) * (-v)
res_2 = -c_s * (-v) * (log_slope + 1 / r) - (e_s + 1 / r)
assert sp.simplify(res_1) == 0 and sp.simplify(res_2) == 0


# ---- F by quadrature with the closed spinor ----
def origin_integral(power, upper):
    """int_0^upper r^power exp(-2r) dr for power > -1"""
    return quad(lambda t: np.exp(-2.0 * t), 0.0, upper,
                weight="alg", wvar=(power, 0.0))[0]


def quadrature_F(x):
    g = gamma_of(x)
    ratio = -x / (1.0 + g)
    norm = quad(lambda t: t**(2 * g) * np.exp(-2 * t), 0, 40, limit=200)[0]
    norm *= 1.0 + ratio**2
    power = 2.0 * g - 2.0
    tail = quad(lambda t: t**power * np.exp(-2 * t), 1, 40)[0]
    total = origin_integral(power, 1.0) + tail
    share = origin_integral(power, 0.01) / total
    return -ratio * total / (norm * x), share


# ---- F from the numerical Dirac solution for a charged shell ----
gl_x, gl_w = np.polynomial.legendre.leggauss(24)


def shell_solution(x, radius):
    """Return energy and F; radius is in units of 1/Z."""
    c = 1.0 / x

    def rhs(t, y, energy):
        rr = np.exp(t)
        P, Q = y[0], y[1]
        kinetic = rr * energy + 1.0
        return [P + (kinetic + 2.0 * c * c * rr) * Q / c,
                -Q - kinetic * P / c,
                rr * (P * P + Q * Q), P * Q / rr]

    def inside(rr, energy):
        local = energy + 1.0 / radius
        k = np.sqrt(local * (local + 2.0 * c * c)) / c
        P = np.sin(k * rr)
        Q = c * (k * np.cos(k * rr) - P / rr) / (local + 2.0 * c * c)
        return P, Q

    def both_sides(energy):
        rr = 0.5 * radius * (gl_x + 1.0)
        w = 0.5 * radius * gl_w
        P, Q = inside(rr, energy)
        P0, Q0 = inside(radius, energy)
        start = [P0, Q0, np.sum(w * (P * P + Q * Q)),
                 np.sum(w * P * Q / rr**2)]
        options = dict(method="DOP853", rtol=1e-10, atol=1e-30,
                       args=(energy,))
        out = solve_ivp(rhs, (np.log(radius), 0.0), start, **options)
        r_max = 30.0
        decay = np.sqrt(-energy * (2.0 + energy / c**2))
        q = -np.sqrt(-energy / (energy + 2.0 * c * c))
        start = [1.0, q, -(1.0 + q * q) / (2 * decay),
                 -q / (2 * decay * r_max**2)]
        inn = solve_ivp(rhs, (np.log(r_max), 0.0), start, **options)
        assert out.success and inn.success
        return out.y[:, -1], inn.y[:, -1]

    def mismatch(energy):
        a, b = both_sides(energy)
        return ((a[0] * b[1] - a[1] * b[0])
                / (np.hypot(a[0], a[1]) * np.hypot(b[0], b[1])))

    e_point = c * c * (gamma_of(x) - 1.0)
    energy = brentq(mismatch, 1.001 * e_point, 0.8 * e_point, xtol=1e-13)
    a, b = both_sides(energy)
    scale = (a[0] / b[0])**2
    norm = a[2] - scale * b[2]
    integral = a[3] - scale * b[3]
    return energy, -c * integral / norm


print(f"speed of light c = {c_au:.6f} a.u.")
print(f"angular factor of PQ sigma = {angular_factor:.6f}")
print(f"critical Z/c = {x_crit:.6f}, critical Z = {c_au * x_crit:.3f}")

print("Point nucleus: Z, Z/c, gamma, F, share of integral r<0.01/Z")
shares = []
for Z in (1, 20, 40, 60, 80, 100, 110, 118):
    x = Z / c_au
    numeric, share = quadrature_F(x)
    assert abs(numeric / formula(x) - 1.0) < 1e-7
    shares.append(share)
    print(f"{Z:4d} {x:.5f} {gamma_of(x):.5f} {numeric:.5f} {share:.4f}")
assert np.all(np.diff(shares) > 0)

# ---- shell radius to zero below the threshold: the formula returns ----
print("Shell with R = 1e-12/Z: Z, F(shell), F(formula)")
for Z in (80, 100):
    x = Z / c_au
    F_shell = shell_solution(x, 1e-12)[1]
    # remaining deficit scales as R^(2g-1), about 1e-4 at Z = 100
    assert abs(F_shell / formula(x) - 1.0) < 1e-3
    print(f"{Z:4d} {F_shell:.5f} {formula(x):.5f}")

# ---- weak-field expansion from the numerical solution ----
x = 0.05
coefficient = (shell_solution(x, 1e-12)[1] - 1.0) / x**2
assert abs(coefficient - (1.5 + 17.0 / 8.0 * x**2)) < 1e-3
print(f"(F-1)/(Z/c)^2 at Z/c = 0.05, numerical: {coefficient:.5f}")
print(f"same from 3/2 + (17/8)(Z/c)^2: {1.5 + 17 / 8 * x**2:.5f}")

# ---- pole below the threshold ----
delta = 1e-4
residue = delta * quadrature_F(x_crit - delta)[0]
assert abs(residue * np.sqrt(3.0) - 1.0) < 2e-3
print(f"(x_crit-x)F at x_crit-x = 1e-4: {residue:.5f}")
print(f"limit 1/sqrt(3) = {1 / np.sqrt(3):.5f}")

# ---- logarithmic growth at the threshold ----
F_a = shell_solution(x_crit, 1e-8)[1]
F_b = shell_solution(x_crit, 1e-10)[1]
per_decade = (F_b - F_a) / 2.0
assert abs(per_decade / (2.0 * np.log(10.0)) - 1.0) < 1e-3
print(f"At threshold: F(R=1e-8/Z) = {F_a:.4f}, F(1e-10/Z) = {F_b:.4f}")
print(f"growth per decade of R = {per_decade:.5f}")
print(f"predicted 2 ln 10 = {2 * np.log(10):.5f}")

# ---- power-law growth above the threshold ----
x = 0.95
radii = (1e-6, 1e-8, 1e-10)
results = [shell_solution(x, R) for R in radii]
F_above = [item[1] for item in results]
growth = np.log10((F_above[2] - F_above[1])
                  / (F_above[1] - F_above[0])) / 2.0
expected = 1.0 - 2.0 * gamma_of(x)
assert abs(growth - expected) < 0.01
e_limit = (gamma_of(x) - 1.0) / x**2
assert abs(results[2][0] / e_limit - 1.0) < 1e-4
print("Z/c = 0.95, F at R = 1e-6, 1e-8, 1e-10 (1/Z):")
print("  " + ", ".join(f"{F:.3f}" for F in F_above))
print(f"growth exponent = {growth:.4f}, 1-2gamma = {expected:.4f}")
print(f"energy at R=1e-10/Z: {results[2][0]:.6f} Z^2 hartree")
print(f"point-charge energy: {e_limit:.6f} Z^2 hartree")

# ---- absolute couplings; prefactor against the SI contact formula ----
pc = const.physical_constants
g_p = pc["proton g factor"][0]
m_p = pc["proton-electron mass ratio"][0]
hartree_hz = pc["hartree-hertz relationship"][0]
bohr = pc["Bohr radius"][0]
unit_A = -angular_factor * hartree_hz / (m_p * c_au**2)
A_h_nr = unit_A * g_p
density = 1.0 / (np.pi * bohr**3)
A_si = (2.0 / 3.0 * const.mu_0 * 2.0 * pc["Bohr magneton"][0] * g_p
        * pc["nuclear magneton"][0] * density / const.h)
assert abs(A_h_nr / A_si - 1.0) < 1e-7
print(f"proton g factor = {g_p:.6f}, m_p = {m_p:.4f} electron masses")
print(f"H 1s, nonrelativistic A/h = {A_h_nr / 1e6:.4f} MHz")
print(f"H 1s, SI contact formula  = {A_si / 1e6:.4f} MHz")
print(f"H 1s, Dirac A/h = {A_h_nr * formula(1 / c_au) / 1e6:.4f} MHz")
A_80 = unit_A * 80**3
print(f"Z=80, g_N=1, nonrelativistic A/h = {A_80 / 1e12:.3f} THz")
print(f"Z=80, g_N=1, Dirac A/h = {A_80 * formula(80 / c_au) / 1e12:.3f} THz")

# ---- finite charge radius ----
R_bohr = 1e-4
print(f"Charge shell R = {R_bohr:.1e} bohr = {R_bohr * bohr * 1e15:.3f} fm")
print("Z, F(shell), value of the point formula")
for Z in (80, 118, 120):
    x = Z / c_au
    F_shell = shell_solution(x, R_bohr * Z)[1]
    assert np.isfinite(F_shell) and F_shell > 1.0
    if x < x_crit:
        assert F_shell < formula(x)
    else:
        assert formula(x) < 0.0
    print(f"{Z:4d} {F_shell:.4f} {formula(x):.4f}")

print("OK")
```

Running it gives:

```
speed of light c = 137.035999 a.u.
angular factor of PQ sigma = -1.333333
critical Z/c = 0.866025, critical Z = 118.677
Point nucleus: Z, Z/c, gamma, F, share of integral r<0.01/Z
   1 0.00730 0.99997 1.00008 0.0198
  20 0.14595 0.98929 1.03294 0.0217
  40 0.29189 0.95645 1.14529 0.0288
  60 0.43784 0.89905 1.39365 0.0469
  80 0.58379 0.81191 1.97442 0.0965
 100 0.72974 0.68373 3.98021 0.2656
 110 0.80271 0.59637 8.69974 0.5097
 118 0.86109 0.50846 116.28373 0.9446
Shell with R = 1e-12/Z: Z, F(shell), F(formula)
  80 1.97442 1.97442
 100 3.97996 3.98021
(F-1)/(Z/c)^2 at Z/c = 0.05, numerical: 1.50533
same from 3/2 + (17/8)(Z/c)^2: 1.50531
(x_crit-x)F at x_crit-x = 1e-4: 0.57728
limit 1/sqrt(3) = 0.57735
At threshold: F(R=1e-8/Z) = 33.2627, F(1e-10/Z) = 42.4730
growth per decade of R = 4.60517
predicted 2 ln 10 = 4.60517
Z/c = 0.95, F at R = 1e-6, 1e-8, 1e-10 (1/Z):
  561.783, 3206.508, 18112.851
growth exponent = 0.3755, 1-2gamma = 0.3755
energy at R=1e-10/Z: -0.762050 Z^2 hartree
point-charge energy: -0.762050 Z^2 hartree
proton g factor = 5.585695, m_p = 1836.1527 electron masses
H 1s, nonrelativistic A/h = 1421.1595 MHz
H 1s, SI contact formula  = 1421.1595 MHz
H 1s, Dirac A/h = 1421.2731 MHz
Z=80, g_N=1, nonrelativistic A/h = 130.267 THz
Z=80, g_N=1, Dirac A/h = 257.203 THz
Charge shell R = 1.0e-04 bohr = 5.292 fm
Z, F(shell), value of the point formula
  80 1.7891 1.9744
 118 5.1391 116.2837
 120 5.5846 -60.5082
OK
```
